\section*{Widom Insertion and the Excess Chemical Potential of Hard Rods}

Before measuring a chemical potential in a simulation by inserting trial particles, one must decide whether enough trials will succeed. If the success probability is $P$, then $K$ independent trials give a relative standard error $\sqrt{(1-P)/(KP)}$ in $P$. To leading order this is also the absolute error in $\mu_{\rm ex}/kT=-\ln P$. For an error of $0.01$ one therefore needs $K=10^4(1-P)/P$. In a fluid of hard rods on a line this means about $1.0\times10^5$ trials at packing fraction $0.6$, but $8.1\times10^8$ at $0.9$, where staged growth of the inserted particle becomes worth considering. This counts the statistical error only; by \eqref{size} below, keeping the finite-size bias under $0.01$ at packing $0.9$ also takes about $4000$ rods. These numbers follow from a formula for $P$ that can be proved in a few lines.

\section{Model and theorem}

Put $N$ classical rods of length $\sigma$ on a ring of circumference $L$, at temperature $T$. Rods may touch but not overlap, and no other force acts. Write
\begin{equation}
\rho=\frac NL,\qquad y=\rho\sigma<1,\qquad F=L-N\sigma .
\end{equation}
Here $y$ is the covered fraction of the ring and $F$ is the uncovered length. A test rod of the same length is placed with its centre uniformly distributed over the ring, while the $N$ rods are in equilibrium and do not respond. Let $P_N$ be the probability that it overlaps none of them.

\paragraph{Theorem.} If $L\ge(N+1)\sigma$, then
\begin{equation}
P_N=\frac FL\left(1-\frac{\sigma}{F}\right)^N .
\label{finite}
\end{equation}
In the limit $N,L\to\infty$ at fixed $y$,
\begin{equation}
P=(1-y)\exp\left(-\frac{y}{1-y}\right),
\label{bulk}
\end{equation}
and the excess chemical potential, relative to an ideal gas at the same $\rho$ and $T$, is
\begin{equation}
\mu_{\rm ex}=kT\left[-\ln(1-y)+\frac{y}{1-y}\right].
\label{mu}
\end{equation}

The proof needs three lemmas: one links $P_N$ to the chemical potential, one turns insertion into a question about gaps, and one gives the distribution of the gaps.

\section{Three lemmas}

\paragraph{Lemma 1 (Widom's identity).} The chemical potential is
\begin{equation}
\mu=kT\ln\frac{(N+1)\Lambda}{L}-kT\ln P_N,
\qquad \Lambda=\frac{h}{\sqrt{2\pi mkT}} .
\label{widom}
\end{equation}

\emph{Proof.} Integrating over the momenta gives a factor $1/\Lambda$ per rod, so the canonical partition function is
\begin{equation}
Q_N=\frac{Z_N}{N!\,\Lambda^N},\qquad
Z_N=\int_0^L\!dx_1\cdots\int_0^L\!dx_N\,e^{-U_N/kT}.
\end{equation}
The Boltzmann factor is $1$ for allowed configurations and $0$ for overlapping ones. Adding one rod changes the free energy $-kT\ln Q_N$ by
\begin{equation}
\mu=-kT\ln\frac{Q_{N+1}}{Q_N}
=-kT\ln\left[\frac{1}{(N+1)\Lambda}\frac{Z_{N+1}}{Z_N}\right].
\end{equation}
In $Z_{N+1}$, split the energy into $U_N$ and the interaction $\Delta U$ of the last rod with the others. Dividing by $Z_N$ turns the integral over the first $N$ rods into an equilibrium average:
\begin{equation}
\frac{Z_{N+1}}{Z_N}
=\left\langle\int_0^L dx\,e^{-\Delta U(x)/kT}\right\rangle_N
=L\,P_N .
\end{equation}
The last equality holds because $e^{-\Delta U/kT}$ is $1$ for a successful insertion and $0$ otherwise. Substitution gives \eqref{widom}. $\square$

For an ideal gas $P_N=1$ and the first term alone remains. It tends to $kT\ln(\rho\Lambda)$, so in the limit $\mu_{\rm ex}=-kT\ln P$.

\paragraph{Lemma 2 (room in a gap).} If $g$ is the gap between the surfaces of two neighbouring rods, then
\begin{equation}
P_N=\frac NL\,\bigl\langle\max(g-\sigma,0)\bigr\rangle .
\label{room}
\end{equation}

\emph{Proof.} The neighbouring centres are $\sigma+g$ apart. The test centre must stay at least $\sigma$ from each, which leaves a length $(\sigma+g)-2\sigma=g-\sigma$ if this is positive, and none otherwise. There are $N$ gaps, all with the same distribution by symmetry. The mean allowed length divided by $L$ is the success probability. $\square$

\paragraph{Lemma 3 (gap distribution).} For $0\le t\le F$,
\begin{equation}
\operatorname{Prob}(g>t)=\left(1-\frac tF\right)^{N-1}.
\label{gaplaw}
\end{equation}

\emph{Proof.} Fix the centre of rod 1 and the order of the others around the ring. The remaining centres are determined by the gaps $g_1,\dots,g_{N-1}$ through $x_{i+1}=x_i+\sigma+g_i$. This change of variables is triangular with unit diagonal, so its Jacobian is $1$. All allowed configurations have equal weight, hence the gaps are uniformly distributed over the region
\begin{equation}
g_i\ge0,\qquad g_1+\cdots+g_{N-1}\le F ,
\end{equation}
the last gap being $g_N=F-\sum_{i<N}g_i$. The region has $N-1$ dimensions and its volume is $F^{N-1}/(N-1)!$. The part with $g_1>t$ becomes, after the shift $g_1=g_1'+t$, the same region with $F$ replaced by $F-t$. The ratio of volumes is \eqref{gaplaw}. $\square$

\section{Proof of the theorem}

The excess of a gap over $\sigma$ can be written as an integral of an indicator function, equal to $1$ when its condition holds:
\begin{equation}
\max(g-\sigma,0)=\int_\sigma^F \mathbf 1[g>t]\,dt .
\end{equation}
Averaging and using Lemma 3,
\begin{align}
\langle\max(g-\sigma,0)\rangle
&=\int_\sigma^F\left(1-\frac tF\right)^{N-1}dt\notag\\
&=\left[-\frac FN\left(1-\frac tF\right)^N\right]_\sigma^F
=\frac FN\left(1-\frac\sigma F\right)^N .
\end{align}
Multiplication by $N/L$, as Lemma 2 requires, gives \eqref{finite}.

For the limit, introduce the mean gap and its ratio to the rod length:
\begin{equation}
a=\frac FN=\frac1\rho-\sigma=\sigma\,\frac{1-y}{y},
\qquad s=\frac{\sigma}{a}=\frac{y}{1-y}.
\end{equation}
Then $F/L=1-y$ and $\sigma/F=s/N$. Expanding the logarithm at fixed $s$,
\begin{equation}
\ln P_N=\ln(1-y)+N\ln\left(1-\frac sN\right)
=\ln(1-y)-s-\frac{s^2}{2N}+O(N^{-2}).
\label{size}
\end{equation}
The last terms vanish as $N\to\infty$, which proves \eqref{bulk}; Lemma 1 then gives \eqref{mu}. $\square$

\paragraph{Remark (small systems).} Three rods with $\sigma/L=0.15$ have $F/L=0.55$, and \eqref{finite} gives $P_3=0.55\,(0.40/0.55)^3=0.2116$. Random placement with every pair checked for overlap gave $0.2119\pm0.0007$. For $100$ rods at $y=0.6$, where $s=1.5$, equation \eqref{size} predicts a reduction of $P$ by about $s^2/(2N)=1.1\%$ relative to the infinite system. The finite-ring formula gives $0.08824$ against $0.08925$ in the limit, and a simulation gave $0.08824\pm0.00005$.

\section{What the two factors mean}

Place the left end of the test rod first. It falls on uncovered line with probability $1-y$. The uncovered stretch to its right must then be at least $\sigma$ long.

In the infinite system the gaps have probability density $e^{-g/a}/a$. A random uncovered point is more likely to lie in a long gap, so the gap containing it has density $g\,e^{-g/a}/a^2$. Within that gap the point is uniformly distributed, so the length $t$ remaining to its right has density
\begin{equation}
\int_t^\infty\frac1g\,\frac{g\,e^{-g/a}}{a^2}\,dg=\frac{e^{-t/a}}{a}.
\end{equation}
The remaining length has the same exponential law as a whole gap. It exceeds $\sigma$ with probability $e^{-\sigma/a}$, the second factor of \eqref{bulk}.

This factor is also a work term. The steps of Lemma 3 give $Z_N=L\,F^{N-1}$: rod 1 has length $L$ available, and the $(N-1)!$ orders of the others cancel the factorial in the volume. The one-dimensional pressure $p$, which is a force, is therefore
\begin{equation}
p=kT\frac{\partial\ln Z_N}{\partial L}
=kT\left(\frac1L+\frac{N-1}{F}\right)
\longrightarrow\frac{kT}{a}=\frac{\rho kT}{1-y}.
\label{pressure}
\end{equation}
Hence $e^{-\sigma/a}=e^{-p\sigma/kT}$ and
\begin{equation}
\mu_{\rm ex}=-kT\ln(1-y)+p\sigma .
\end{equation}
The term $p\sigma$ is the work of opening a length $\sigma$ against the pressure.

\paragraph{Remark (thermodynamic consistency).} At constant temperature $d\mu=dp/\rho$. From \eqref{pressure}, $dp/d\rho=kT/(1-y)^2$. Subtracting the ideal part $kT/\rho$ from $d\mu/d\rho$ and changing variable to $y$ gives
\begin{equation}
\frac{1}{kT}\frac{d\mu_{\rm ex}}{dy}
=\frac1y\left[\frac1{(1-y)^2}-1\right]
=\frac{2-y}{(1-y)^2}
=\frac1{1-y}+\frac1{(1-y)^2}.
\end{equation}
Integration from $\mu_{\rm ex}(0)=0$ returns \eqref{mu}, without any reference to insertion.

\section{Dilute and dense limits}

For small $y$, use $-\ln(1-y)=y+y^2/2+\cdots$ and $y/(1-y)=y+y^2+\cdots$:
\begin{equation}
\frac{\mu_{\rm ex}}{kT}=2y+\frac32y^2+O(y^3),\qquad
P=1-2y+\frac12y^2+O(y^3).
\end{equation}
Each rod forbids a length $2\sigma$ to the test centre, hence the term $-2y$. Forbidden zones of neighbouring rods can overlap, and the positive quadratic term corrects the double counting. The general virial form is $\mu_{\rm ex}/kT=2B_2\rho+\frac32B_3\rho^2+\cdots$, so the model has $B_2=\sigma$ and $B_3=\sigma^2$. Direct evaluation of the cluster integral on a grid gave $B_3=0.999\,\sigma^2$.

Near close packing, write $y/(1-y)=1/(1-y)-1$, so that
\begin{equation}
P=e\,(1-y)\,e^{-1/(1-y)} .
\end{equation}
The uncovered fraction vanishes linearly, but $P$ vanishes much faster, because one gap must collect a whole rod length. Between $y=0.6$ and $0.9$ the uncovered fraction falls by a factor of $4$, while $P$ falls from $0.089$ to $1.2\times10^{-5}$.

\paragraph{Remark (equilibrium is needed).} Equally spaced rods have the same density but every gap equals $a$. Lemma 2 then gives $P=(a-\sigma)/(a+\sigma)=1-2y$ for $y<1/2$, and zero for $y\ge1/2$. At $y=0.6$ every successful insertion thus depends on gap fluctuations. A simulation started from a regular array must run until these have developed before trial insertions are counted.

\section{Methane in a narrow nanotube}

Methane in a $(6,6)$ carbon nanotube is a case where molecules cannot pass one another. Take $T=300$ K, $\sigma=0.37$ nm and a dense filling $y=0.6$. Then
\begin{align}
\rho&=\frac{0.6}{0.37\ \text{nm}}=1.622\ \text{nm}^{-1},\\
a&=\frac1{1.622}\ \text{nm}-0.37\ \text{nm}=0.247\ \text{nm},\\
P&=0.4000\times e^{-1.5}=0.0893,\\
\frac{\mu_{\rm ex}}{kT}&=0.9163+1.5000=2.416 .
\end{align}
With $kT=25.85$ meV, $\mu_{\rm ex}=62.5$ meV, or $6.03$ kJ/mol. The pressure is a force $kT/a=16.8$ pN. About one insertion in eleven succeeds.

\subsection{Soft and attractive forces}

Real molecules attract and have no sharp surface. If a pair potential $u(r)$ acts between nearest neighbours alone, the model remains solvable. Fix the force $p$ instead of the length and set $q=p/kT$. The partition function of the ordered chain factorizes into one integral per neighbour distance:
\begin{equation}
\left(\frac{\Omega}{\Lambda}\right)^N,\qquad
\Omega(q)=\int_0^\infty e^{-u(r)/kT-qr}\,dr .
\end{equation}
The Gibbs free energy per particle is $\mu=-kT\ln(\Omega/\Lambda)$, and its derivative with respect to $p$ is the mean length per particle. Therefore
\begin{equation}
\frac1\rho=-\frac{d\ln\Omega}{dq},\qquad
\frac{\mu_{\rm ex}}{kT}=-\ln(\rho\,\Omega).
\label{isobaric}
\end{equation}
For hard rods $\Omega=e^{-q\sigma}/q$, so $1/\rho=\sigma+1/q$ and \eqref{isobaric} reduces to \eqref{mu}.

A Lennard-Jones potential with length $0.37$ nm and well depth $150$ K (divided by $k$) gives $\mu_{\rm ex}/kT=1.75$ at the same $\rho$ and $T$, lower by $0.67$. This shift combines the softer core with the attraction; the two were not separated. With such a potential the Widom average is a mean Boltzmann factor and no longer a probability. Second neighbours are left out. Their pair energy at distance $2\sigma$ is $-0.03\,kT$, but on average they are $3.3\,\sigma$ apart; to first order they would lower $\mu_{\rm ex}/kT$ by about $0.02$.

\subsection{Sideways and quantum motion}

The tube radius is $0.407$ nm. If the wall is treated as hard at a carbon--methane length of $0.36$ nm, the centres can move sideways within a disc of radius $0.047$ nm. Two molecules displaced sideways by $\mathbf b$ and $\mathbf b'$ touch at axial distance $d=\sqrt{\sigma^2-|\mathbf b-\mathbf b'|^2}$, and integrating over larger axial distances gives $e^{-qd}/q$. In a long chain the largest eigenvalue of this kernel, averaged over the disc, takes the place of $\Omega$ in \eqref{isobaric}. The result lowers $\mu_{\rm ex}/kT$ by $0.04$. A smooth Lennard-Jones wall lets the centres stray somewhat further and makes the reduction about $0.05$.

Quantum hard rods have wave functions that vanish at contact. Put them between hard walls a distance $L$ apart instead of on a ring, which does not change the bulk limit. Removing the rod lengths, $x_i'=x_i-(i-1)\sigma$, leaves free point particles in a box of length $L-N\sigma$, whose wave function vanishes when they meet. Their energy levels are those of free fermions in that box. For two rods the lowest levels should be $5$, $10$ and $13$ times the lowest one-particle level of the shortened box; diagonalization on a grid gave $4.991$, $9.958$ and $12.950$.

The free energy depends on $L-N\sigma$, so adding a rod also costs $p\sigma$, and $\mu=\mu_{\rm fermion}+p\sigma$. For fermions of density $n=1/a$ and fugacity $z=e^{\mu_{\rm fermion}/kT}$,
\begin{equation}
n\Lambda=z-\frac{z^2}{\sqrt2}+\cdots,\qquad
\frac{p\Lambda}{kT}=z-\frac{z^2}{2\sqrt2}+\cdots .
\end{equation}
Eliminating $z=n\Lambda+(n\Lambda)^2/\sqrt2+\cdots$ gives
\begin{equation}
\frac{p}{kT}=n\left(1+\frac{n\Lambda}{2\sqrt2}+\cdots\right).
\end{equation}
To this order the rods act as if longer by $\Lambda/(2\sqrt2)$. For hard rods with the mass of methane at $300$ K, $\Lambda=0.025$ nm, the extra length is $0.009$ nm, and $\mu_{\rm ex}/kT$ rises by $0.13$. Summing the fermion series gives the same figure. This rise belongs to the sharp contact and is not an estimate for methane. With the Lennard-Jones pair potential used above, whose repulsion sets in gradually, the quantum shift is only about $0.006$.

\subsection{The model beside the real case}

The molecular lengths and well depths are rough typical values, and the filling is a chosen one. Whether a real tube reaches it depends on the gas outside. Of the effects sized here, the pair potential matters most: it moves $62$ meV to about $45$ meV. Each shift was computed alone at fixed $\rho$ and $T$, and they need not add. A sum over the carbon atoms, with well depth $65$ K, gives an axial ripple of the wall potential of about $0.0002\,kT$ on the axis and $0.001$ to $0.0023\,kT$ at the edge of the disc, depending on the direction; it grows to $0.007$--$0.03\,kT$ at $0.07$ nm from the axis, where the centres seldom go. The uniform part of the wall attraction cancels from $\mu_{\rm ex}$, since the ideal reference gas sits in the same tube, but it must be restored to predict how much methane enters. Tube defects, tube vibrations and the non-spherical shape of methane were not sized.

The theorem itself requires centres on one line, hard contact and equilibrium; single file with sideways freedom already shifts the result, as sized above. In a wider tube where molecules can pass, free space no longer divides into gaps between neighbours in a definite order along the line, and Lemmas 2 and 3 do not apply. At other packings \eqref{bulk} gives $P=0.456$, $0.184$, $0.0291$ and $0.0037$ for $y=0.3$, $0.5$, $0.7$ and $0.8$.

\section*{Table of computed values}
\begin{verbatim}
3 rods, sigma/L = 0.15: P sampled = 0.2119 +- 0.0007, formula = 0.2116
100 rods, y = 0.6: P simulated = 0.08824 +- 0.00005
100 rods: P from finite-ring formula = 0.08824
100 rods: share of gaps > sigma simulated = 0.2241 +- 0.0001, formula = 0.2240
N ln(P_N/P) at N = 10000: -1.1251, law = -1.1250
third virial coefficient / sigma^2 = 0.999
packing y, insertion probability P, mu_ex/kT:
  0.1  8.0536e-01  0.2165
  0.3  4.5601e-01  0.7852
  0.5  1.8394e-01  1.6931
  0.6  8.9252e-02  2.4163
  0.7  2.9092e-02  3.5373
  0.8  3.6631e-03  5.6094
  0.9  1.2341e-05  11.3026
temperature = 300 K, kT = 25.852 meV
rod length = 0.37 nm, packing = 0.6
pair well depth / k = 150 K
carbon-methane length = 0.36 nm, depth / k = 65 K
carbon bond = 0.142 nm, methane mass = 16 u
linear density = 1.6216 per nm
mean gap = 0.2467 nm
one-dimensional pressure (force) = 16.79 pN
free-space factor = 0.4000
gap-length factor = 0.2231
insertion probability = 0.08925
-ln(1-y) = 0.9163, y/(1-y) = 1.5000
mu_ex/kT = 2.4163, isobaric road = 2.4163
mu_ex = 62.47 meV = 6.027 kJ/mol
changes of mu_ex/kT from neglected effects:
  Lennard-Jones neighbours: -0.669 (mu_ex/kT = 1.747)
  sideways freedom: -0.0422
  quantum hard rods: +0.1301
  quantum, longer-rod estimate: +0.1305
thermal wavelength = 0.0252 nm, extra rod length = 0.0089 nm
tube radius = 0.4068 nm, free radius for centres = 0.0468 nm
wall corrugation / kT: axis 1.8e-04, edge 1.6e-03
pair energy at 2 sigma / kT = -0.0308
two quantum rods, scaled levels: 4.991, 9.958, 12.950; fermions: 5, 10, 13
\end{verbatim}
